# Embedding function from a density functional: two atoms on four cells

## Model

I take two identical atoms a distance $R$ apart and give each two cells of volume $v$: a core cell (c) at the nucleus and a bond cell (b). With one cell per atom the neighbour's tail would have a single value, leaving no average to choose.

The cell centres lie at $0,\ R/3,\ 2R/3,\ R$. Sampling the atomic density $\rho_0e^{-\beta r}$ there, with $q=e^{-\beta R/3}$, gives

$$\rho_1=(d_c,\ d_b,\ \lambda t_b,\ \lambda t_c),\qquad \rho_2=(\lambda t_c,\ \lambda t_b,\ d_b,\ d_c),$$

$$d_c=\rho_0,\quad d_b=\rho_0q,\quad t_b=\rho_0q^2,\quad t_c=\rho_0q^3 .$$

The sampled atom has $\lambda=1$. I count orders in $\lambda$, which scales the tails at fixed $d_c$ and $d_b$. The atomic densities are frozen, and the dimer has the density $\rho_1+\rho_2$.

For the functional $G$ I take the spin-unpolarised Thomas–Fermi kinetic energy plus Dirac exchange, without gradient or correlation terms:

$$G[\rho]=v\sum_{\text{cells}}g(\rho),\qquad g(\rho)=c_k\rho^{5/3}-c_x\rho^{4/3},$$

$$c_k=\frac{3\hbar^2}{10m}(3\pi^2)^{2/3},\qquad c_x=\frac34\left(\frac3\pi\right)^{1/3}\frac{e^2}{4\pi\varepsilon_0}.$$

Here $m$ is the electron mass and $e$ the elementary charge.

## Splitting the energy

I measure the energy $E$ from the two isolated atoms. Let the vector $Q_i$ hold the cell charges of atom $i$, ion core included. The electrostatic energy is $\tfrac12Q^TVQ$, with $Q=Q_1+Q_2$ and a symmetric Coulomb matrix $V$. Subtracting the isolated atoms leaves the pair term $U_{12}=Q_1^TVQ_2$. Hence $E=U_{12}+\Delta G$, where, with $a$ running over c and b,

$$\Delta G=2v\sum_a\left[g(d_a+\lambda t_a)-g(d_a)-g(\lambda t_a)\right].$$

I define the embedding function for a uniform background $n$ as $G_i(n)=G[\rho_i+n]-G[\rho_i]-G[n]$. Summing over all four cells gives

$$G_1(n)=G_2(n)=v\sum_a\left[g(d_a+n)-g(d_a)+g(\lambda t_a+n)-g(\lambda t_a)-2g(n)\right].$$

By mirror symmetry I give both atoms the same $n$. Then

$$E=G_1(n)+G_2(n)+U_{12}+\epsilon,$$

$$\epsilon=2v\sum_a\left[g(d_a+\lambda t_a)-g(d_a+n)-g(\lambda t_a+n)+2g(n)\right].\tag{1}$$

This is an identity for every $n\ge0$. The error $\epsilon$ does not depend on $V$.

## Choosing the background

I put $n=\lambda\nu$. For $\lambda t_a<d_a$ and $\lambda\nu<d_a$, the first two terms of (1) have Taylor series about $d_a$. The last two are sums of pure powers of $\lambda$. Therefore

$$\epsilon=L\lambda+A\lambda^{4/3}-B\lambda^{5/3}+C\lambda^2+O(\lambda^3),\tag{2}$$

$$L=2v\sum_a\mu_a(t_a-\nu),\qquad \mu_a=g'(d_a)=\tfrac53c_kd_a^{2/3}-\tfrac43c_xd_a^{1/3},$$

$$A=2vc_x\sum_a\left[(t_a+\nu)^{4/3}-2\nu^{4/3}\right],\qquad B=2vc_k\sum_a\left[(t_a+\nu)^{5/3}-2\nu^{5/3}\right],$$

$$C=v\sum_a g''(d_a)\,(t_a^2-\nu^2).$$

I require both $\mu_a$ to be positive. The first-order error then vanishes at the positive background

$$\nu=\frac{\mu_ct_c+\mu_bt_b}{\mu_c+\mu_b}.\tag{3}$$

This is the neighbour's tail averaged over the atom's own cells, weighted by the functional derivative of $G$ at the atom's own density. The restriction to those cells matters: the other two would add $g'(\lambda t_a)\,d_a$, of order $\lambda^{1/3}$, to a weighted sum of order $\lambda$.

The leading remainder, $A\lambda^{4/3}$, comes from the exchange term at low density. If I replace $g$ by $\kappa\rho^2$ with constant $\kappa>0$, equations (1) and (3) give the purely quadratic error $\epsilon=-4v\kappa\lambda^2\nu(t_c+t_b)$.

## Numbers for a model Al dimer

I assume $Z$ = 3 valence electrons per atom and $R$ = 3 Å. I also assume that the density decays like that of an electron bound by the work function $\phi$, so that $\beta=2\sqrt{2m\phi}/\hbar$. The compiled Al(100) value $\phi$ = 4.31 eV (Tran 2019) gives $\beta$ = 2.13 Å$^{-1}$ and $q$ = 0.119. The results below belong to this model.

Normalising the continuous exponential to $Z$ gives $\rho_0=Z\beta^3/8\pi$ = 1.15 Å$^{-3}$. Requiring the four cells to hold $Z$ electrons per atom at $\lambda=1$ fixes $v$ = 2.30 Å$^3$.

| Cell | $d_a$ (Å$^{-3}$) | $t_a$ (Å$^{-3}$) | $\mu_a$ (eV) | Normalised weight |
|---|---|---|---|---|
| core | 1.15 | 0.00194 | 25.1 | 0.914 |
| bond | 0.137 | 0.0163 | 2.38 | 0.0864 |

Equation (3) gives $\nu$ = 0.00319 Å$^{-3}$, with $A$ = 0.208 eV, $B$ = 0.130 eV and $C$ = 0.0170 eV. The plain mean $(t_c+t_b)/2$ = 0.00913 Å$^{-3}$ is larger, because the larger tail lies in the cell of smaller weight. I evaluate (1) for both choices:

| $\lambda$ | $\Delta G/\lambda$ (eV) | $\epsilon/\lambda$, weighted mean (eV) | $\epsilon/\lambda$, plain mean (eV) |
|---|---|---|---|
| 1 | 0.527 | 0.0955 | −0.747 |
| 0.001 | 0.424 | 0.0196 | −0.743 |
| 0.000001 | 0.406 | 0.00207 | −0.752 |
| $\to0$ | 0.404 | 0 | −0.753 |

With the weighted mean, $\epsilon/\lambda$ goes to zero as $\lambda^{1/3}$. With the plain mean it tends to the nonzero $L$ of (2). At $\lambda=1$ the weighted choice gives $G_1+G_2$ = 0.432 eV against $\Delta G$ = 0.527 eV, an error of 18 percent.

## Comparison with the general statement

For any number of superposed atoms and a semilocal $G=\int g(\rho,\nabla\rho)\,d^3r$, the electrostatic energy is still quadratic in the charges, so

$$E=\sum_iG_i(n_i)+\frac12\sum_{i\ne j}U_{ij}+\epsilon .$$

I divide a finite volume into atomic regions $\Omega_i$ and write $\tau_i=\sum_{j\ne i}\rho_j$ for the tails. With gradient arguments suppressed,

$$\epsilon=\sum_i\int_{\Omega_i}\Big[g(\rho_i+\tau_i)-g(\rho_i+n_i)-\sum_{j\ne i}g(\rho_j+n_j)+\sum_jg(n_j)\Big]d^3r,$$

which matches (1) term by term. I now assume three things:

1. In $\Omega_i$, the tails and backgrounds are of order $\lambda$, and $g$ can be expanded about $\rho_i$.
2. The last two sums are $o(\lambda)$.
3. The surface terms from integrating the gradient dependence by parts vanish.

Then

$$\epsilon=\sum_i\int_{\Omega_i}\mu_i\,(\tau_i-n_i)\,d^3r+o(\lambda),\qquad \mu_i=\left.\frac{\delta G}{\delta\rho}\right|_{\rho_i}=\left[\frac{\partial g}{\partial\rho}-\nabla\cdot\frac{\partial g}{\partial\nabla\rho}\right]_{\rho_i}.$$

The first-order error vanishes atom by atom for

$$n_i=\frac{\int_{\Omega_i}\mu_i\,\tau_i\,d^3r}{\int_{\Omega_i}\mu_i\,d^3r},$$

provided the denominator is nonzero and $n_i\ge0$. The four-cell model meets all three premises: its $d_a$ are positive, its last two sums are of order $\lambda^{4/3}$, and it has no gradient term. Replacing each integral by a sum over two cells returns (3).